Gate-induced filling of satellite valleys in a two-dimensional channel

**Problem**

A gate draws electrons into a two-dimensional channel. The lowest conduction band has two equivalent valleys, each with two degenerate spin states. Its density-of-states mass is m = 0.5 m₀, where m₀ is the free-electron mass. Satellite valleys have their minima Δ = 0.1 eV above the lowest minimum.

(a) At zero temperature, at what total electron density do the satellites begin to fill?

(b) How are electrons added beyond that density shared between the valleys?

(c) What gate voltage and insulator field are needed with one gate on 5 nm of HfO₂, of relative permittivity κ = 20?

(d) How much of the zero-temperature onset survives at 300 K?

Take the bands as parabolic and rigid, so that Δ does not change with density, and treat the electrons as independent within them. Energies are measured from the lowest band edge. For (b) to (d), take six satellite valleys, each with one low-lying spin state and mass 0.7 m₀.

**First estimate by scaling**

The onset density can depend on Δ, m and ħ. The combination ħ²/m has the dimension of energy times area, so the one inverse area that these three quantities form is

n_est = mΔ/ħ².

With ħ²/m₀ = 0.0762 eV nm²,

n_est = 0.5 × 0.1/0.0762 nm⁻² = 0.656 nm⁻² ≈ 6.6 × 10¹³ cm⁻².

This fixes the dependence on m and Δ, but not the numerical factor. In particular, it cannot see how many spin and valley states share the electrons.

**Exact solution within the model**

*Counting the states.* Take a square sample of area A = L² with periodic boundary conditions. The allowed wave vectors are (2π/L)(i, j), with integers i and j, so each occupies an area (2π)²/A in k-space. Let a valley have energy

E = (ħ²/2)(kₓ²/mₓ + k_y²/m_y),

with k measured from its minimum. The states below E fill an ellipse with semi-axes √(2mₓE)/ħ and √(2m_yE)/ħ. Its area is π times their product:

S(E) = 2π√(mₓm_y) E/ħ² = 2πmE/ħ², where m = √(mₓm_y).

An anisotropic valley therefore enters through this one mass. For a large sample, the number of states per area below E, for one spin and one valley, is

[A/(4π²)] S(E)/A = mE/(2πħ²).

There are g_s = 2 spins and g_v = 2 valleys, so

n(E) = DE, D = g_s g_v m/(2πħ²) = 2m/(πħ²).

The density of states D is independent of energy. Numerically,

D = 4 × 0.5/(2π × 0.0762) = 4.177 nm⁻² eV⁻¹ = 4.177 × 10¹⁴ eV⁻¹ cm⁻².

*(a) The onset.* At zero temperature electrons occupy the lowest available levels. While the Fermi energy E_F is below Δ, moving an electron from the Fermi level to a satellite minimum costs Δ − E_F > 0, so the satellites stay empty. The cost vanishes when E_F = Δ. Until then all electrons are in the lowest band and n = DE_F. Hence

n_c = DΔ = 2mΔ/(πħ²)
= 4.177 × 10¹⁴ × 0.1 cm⁻²
≈ 4.2 × 10¹³ cm⁻².

In SI units this is 4.2 × 10¹⁷ m⁻². The satellite mass and degeneracy do not enter, because no satellite state is occupied up to this point.

*(b) Beyond the onset.* The six single-spin satellites have density of states

D_s = 6 × 0.7 m₀/(2πħ²), D_s/D = 4.2/2.0 = 2.1.

For E_F > Δ, the total density is

n = DE_F + D_s(E_F − Δ).

A small increase dE_F adds D dE_F electrons per area to the lowest band and D_s dE_F to the satellites. The satellite share of the added electrons is

D_s/(D + D_s) = 2.1/3.1 = 0.68.

About two thirds of each addition therefore enters the satellites, although their total population starts from zero.

*(c) Gate voltage and field.* Let C = ε₀κ/t be the insulator capacitance per area, with thickness t. Let u(n) be the band energy per area. At fixed gate voltage V, the equilibrium density minimizes

Ω(n) = e²n²/(2C) + u(n) − enV.

The terms are the field energy, the band energy and minus the work done by the voltage source. An added electron enters at the Fermi level, so du/dn = E_F. Setting dΩ/dn = 0 gives

e²n/C + E_F − eV = 0,
V = en/C + E_F/e.

This is a minimum, since both e²n/C and E_F rise with n. The zero of V is the voltage at which filling starts.

At onset the sheet charge is en_c = 0.0669 C/m² = 6.69 μC/cm². With no field on the far side of the channel, Gauss's law puts all of the flux into the insulator:

F = en_c/(ε₀κ) = 0.0669/(20 × 8.854 × 10⁻¹²) V/m = 3.78 MV/cm.

The voltage across 5 nm is Ft = 1.89 V. Adding E_F/e = 0.10 V gives V = 1.99 V. Most of the voltage thus falls across the insulator, not in raising the Fermi level.

Differentiating V with respect to en gives the inverse gate capacitance:

1/C_g = 1/C + 1/C_q, C_q = e² dn/dE_F.

The quantum capacitance C_q is e²D = 66.9 μF/cm² below onset and e²(D + D_s) = 207.5 μF/cm² above it. Since C = 3.54 μF/cm², C_g rises from 3.36 to 3.48 μF/cm², a step of about 3.5% at zero temperature. The step is small because the insulator, the smaller of the two series capacitances, dominates. At 300 K no step remains: C_g climbs smoothly, from 3.37 μF/cm² at n_c/2 through 3.42 at 0.9 n_c and 3.44 at 1.1 n_c to 3.48 at 2.5 n_c.

*(d) Finite temperature.* Let μ be the chemical potential and T the temperature. A band with edge E_i and constant density of states D_i holds

n_i = D_i ∫ dE/[1 + exp((E − μ)/kT)], from E_i to ∞.

The integrand is the derivative of −kT ln[1 + exp((μ − E)/kT)], which vanishes at infinity. Therefore

n_i = D_i kT ln[1 + exp((μ − E_i)/kT)].

As T → 0 this becomes D_i(μ − E_i) for μ > E_i and zero for μ < E_i, which restores the sharp onset. At 300 K, kT = 0.02585 eV. Solving numerically for μ at total density n_c gives μ = 0.079 eV, which is below the satellite edge. Even so, the satellites hold 20% of the electrons. Their share already reaches 10% at 2.05 × 10¹³ cm⁻², about half of n_c.

The dilute limit shows why no threshold remains. When μ lies far below both edges, ln(1 + x) ≈ x, and the populations are in the ratio

n_s/n_low = (D_s/D) exp(−Δ/kT) = 2.1 × exp(−3.87) ≈ 0.044.

The satellite share is then 0.044/1.044, or about 4%, however low the density. At room temperature n_c marks a scale for satellite occupation, not its beginning.

**Comparison of the two results**

The ratio of the exact onset to the scaling estimate is

n_c/n_est = 2/π ≈ 0.64.

The estimate is therefore 57% above the exact model result. Its missing factor has three sources. For an isotropic valley, the Fermi wave vector obeys k_F² = 2mΔ/ħ², not mΔ/ħ², which gives a factor 2. Each spin and valley holds k_F²/(4π) electrons per area, which gives 1/(4π). Four such sets of states give a factor 4. The product is 2 × 4/(4π) = 2/π.

The closeness to one depends on the degeneracy. A single spin in a single valley would give 1/(2π) ≈ 0.16, and the same scaling estimate would be too high by a factor of about six. The error also matters for the gate: field is proportional to density, so the estimate would call for 3.78 × π/2 ≈ 5.9 MV/cm instead of 3.78 MV/cm.

**Reading the result for a real channel**

These parameters are rough values in the regime of monolayer MoS₂, whose lowest conduction valleys are nearly spin-degenerate. The satellite height is uncertain and depends on strain. Each 10 meV change in Δ moves n_c by 4.2 × 10¹² cm⁻², or 10%. At room temperature the assumption T = 0 also fails, as the 20% satellite share found above shows.

The required HfO₂ field is close to a rough breakdown field of 4.5 MV/cm, so the margin is small: the field scales as mΔ, and a 19% increase, to Δ ≈ 0.12 eV or m ≈ 0.6 m₀, uses it up. The exchange-shifted onset of 5.1 × 10¹³ cm⁻² estimated below would need 4.6 MV/cm. The voltage of 1.99 V also assumes a charge sheet of zero thickness directly on the oxide. Any layer between oxide and charge adds a series drop without changing the oxide field. Half the channel layer (roughly 0.32 nm with relative permittivity 6.5) raises V to about 2.4 V, and a further 0.2 nm gap with relative permittivity 2 raises it to about 3.1 V. At the same density, a single SiO₂ gate with κ = 3.9 would need 19.4 MV/cm, well above its rough breakdown field of 10 MV/cm.

Two band-structure corrections are small here. If one spin state in each lowest valley lies δ = 3 meV above the other, half of D starts filling at δ:

n_c = (D/2)Δ + (D/2)(Δ − δ) = D(Δ − δ/2) = 4.1 × 10¹³ cm⁻².

For a two-band dispersion ħ²k²/(2m) = E(1 + E/E_g), with a rough gap E_g = 1.8 eV, the enclosed k-space area grows by the factor 1 + E/E_g. Then

n_c = DΔ(1 + Δ/E_g) = 4.4 × 10¹³ cm⁻²,

which is 5.6% above the parabolic value.

Electron interactions can matter more. In the plane, the bare Coulomb interaction at wave vector p is v/p, with v = e²/(2ε₀κ̄). For HfO₂ below and air above, take κ̄ = (20 + 1)/2 = 10.5. This neglects the polarizability of the channel layer itself, which would weaken the interaction further. In the Thomas–Fermi approximation a potential energy U changes the density by −DU, so

U = (v/p)(1 − DU), hence U = v/(p + q), q = vD = 3.60 nm⁻¹.

Exchange with electrons of the same spin and valley lowers a state at k_F by

X = ∫ d²k/(4π²) · v/(|k − k_F| + q),

where the integral covers the occupied disk and **k_F** is a point on its edge. At n_c, k_F = √(πn_c) = 1.146 nm⁻¹, and numerical integration gives X = 0.019 eV. Without screening (q = 0) it would be 0.100 eV, as large as Δ itself. If the satellites stayed unshifted, the onset condition would become n/D − X(n) = Δ, whose numerical solution is 5.1 × 10¹³ cm⁻², about 22% above n_c. Exchange between the satellites and the occupied valleys opposes this shift and is left out, as are other correlation effects. The 22% therefore indicates a scale, not a corrected onset.

Gate leakage also deserves an estimate. Take a barrier φ = 2.0 eV above the channel Fermi level and a tunnelling mass m_t = 0.2 m₀, both rough. The barrier falls linearly to φ − eFt = 0.11 eV at the gate. The WKB exponent is

G = (2/ħ)∫₀ᵗ √[2m_t(φ − eFx)] dx
= [4√(2m_t)/(3ħeF)] [φ^(3/2) − (φ − eFt)^(3/2)]
= 22.6.

For motion across the layer, take m = 0.5 m₀ again, as a rough stand-in for the out-of-plane mass, and treat the layer as a hard-walled box of thickness d = 0.65 nm. An electron in its lowest state then has speed πħ/(md). It meets the gate side once per distance 2d, at a rate ν = πħ/(2md²) = 8.6 × 10¹⁴ s⁻¹. If every electron is given the exponent of one at the Fermi level, the leakage current density is en_cν exp(−G), of order 1 A/cm². This exponent uses the total energy at the Fermi level, although part of that energy belongs to motion in the plane and need not help an electron across the barrier. The result is therefore only a rough scale. Because G enters exponentially, modest changes in the barrier or mass alter this by orders of magnitude: m_t = 0.1 m₀ gives about 7 × 10² A/cm² and m_t = 0.3 m₀ about 6 × 10⁻³ A/cm². A barrier of 1.5 eV gives about 2 × 10³ A/cm²; it falls to zero inside the oxide, so the second term in the bracket is then dropped. Leakage, like breakdown, can limit access to the onset even where the band filling itself is simple.

Numerical values quoted here were computed with a short program.
